MULTILEVEL COVARIANCE EQUATION AND VAN VLIET–FASSETT SPECTRUM

1. Statement

Electrons are distributed over k reservoirs, such as a band and the levels of a deep centre. Reservoir i holds nᵢ electrons, and the total N = n₁ + … + n_k is constant. The populations n₁ … n_{k−1} are taken as independent, and n_k = N − n₁ − … − n_{k−1} is eliminated.

An event moves one electron. Events i → j occur at the rate p_ij(n), in events per unit time in the whole sample. The net gain of reservoir a is

A_a(n) = Σ_j (p_ja − p_aj), with j running over all k reservoirs except a.

A steady state n̄ satisfies A(n̄) = 0. Deviations are y = n − n̄. Two real matrices of order k−1 are evaluated at n̄:

M_ab = −∂A_a/∂n_b, with n_k eliminated before differentiation;
B_aa = Σ_j (p_aj + p_ja), with j again running over all k reservoirs except a;
B_ab = −(p_ab + p_ba) for a ≠ b.

Let all eigenvalues of M have positive real parts, and let the rates be replaced by their first-order expansions about n̄. Then the covariance matrix C = ⟨y yᵀ⟩ obeys

M C + C Mᵀ = B, (1)

and the spectral matrix is

S(ω) = 2 (M + iω)⁻¹ B (Mᵀ − iω)⁻¹. (2)

Here iω stands for iω times the unit matrix.

Conventions. The correlation matrix is R(τ) = ⟨y(t+τ) yᵀ(t)⟩. The spectrum is one-sided, per unit of ordinary frequency f = ω/2π > 0:

S(ω) = 2 ∫ R(τ) e^(−iωτ) dτ, integrated from −∞ to ∞.

Since R is real, S(−ω) is the complex conjugate of S(ω), and the integral of Re S over f from 0 to ∞ equals C.

Modes. If M is diagonalisable with eigenvalues λ_m, right eigenvectors r_m and left eigenvectors l_m, normalised to l_mᵀ r_m′ = δ_mm′, then

S(ω) = 2 Σ_m [ r_m l_mᵀ C/(λ_m + iω) + C l_m r_mᵀ/(λ_m − iω) ]. (3)

The sum has k−1 terms, one for each relaxation mode.

Reversible case. If R(τ) = R(τ)ᵀ and the reservoirs are connected by transitions, then M C = B/2, the λ_m are real and positive, and S is a sum of k−1 Lorentzians centred at ω = 0. Section 4 gives the proof.

2. First derivation: moments and regression

This route finds C first and the spectrum afterwards.

Let e_a be the unit vector of reservoir a for a < k, and let e_k = 0. An event i → j changes n by ν = e_j − e_i. For any function g(n) the master equation gives

d⟨g⟩/dt = Σ_{i≠j} ⟨p_ij(n) [g(n + ν) − g(n)]⟩.

Step 1, the mean. With g = y_a the bracket is ν_a, and the sum is ⟨A_a⟩. The first-order expansion is A = −M y, so d⟨y⟩/dt = −M⟨y⟩. In the stationary state the left side vanishes. M is invertible, so ⟨y⟩ = 0. It follows that the mean of each expanded rate is its value at n̄.

Step 2, the second moments. With g = y_a y_b the bracket is

y_a ν_b + y_b ν_a + ν_a ν_b.

The first two terms sum to ⟨y_a A_b⟩ + ⟨y_b A_a⟩ = −(C Mᵀ)_ab − (M C)_ab. The third gives Σ p_ij ν_a ν_b. For a = b, every event into or out of a contributes +1 times its rate. For a ≠ b, the product differs from zero when the electron passes between a and b, and is then −1. The third term is therefore B_ab, and

dC/dt = −M C − C Mᵀ + B.

Stationarity gives (1). The solution is unique: the difference X of two solutions satisfies M X + X Mᵀ = 0, so e^(−Ms) X e^(−Mᵀs) does not depend on s. It tends to zero for s → ∞ and equals X at s = 0, so X = 0.

Step 3, regression. The equation of Step 1 also holds for the mean conditioned on y(t). That mean at time t+τ is e^(−Mτ) y(t). Multiplying by yᵀ(t) and averaging gives, for τ ≥ 0,

R(τ) = e^(−Mτ) C, R(−τ) = R(τ)ᵀ = C e^(−Mᵀτ).

Step 4, the transform. Integrating the two halves of the time axis gives

S = 2 [ (M + iω)⁻¹ C + C (Mᵀ − iω)⁻¹ ].

Taking (M + iω)⁻¹ out on the left and (Mᵀ − iω)⁻¹ out on the right leaves between them

C (Mᵀ − iω) + (M + iω) C = C Mᵀ + M C = B.

This is (2). Inserting (M + iω)⁻¹ = Σ_m r_m l_mᵀ/(λ_m + iω) and its counterpart for Mᵀ into the form before factoring gives (3).

3. Second derivation: event streams as a noise source

This route finds the spectrum first and uses neither (1) nor the regression law.

Step 1, the streams. Let dN_ij be the number of events i → j in the interval dt. Given the history up to t, its mean is p_ij(n(t)) dt. Define the remainder η_ij by

dN_ij = p_ij(n) dt + η_ij dt.

The remainder has zero mean given the history. For two different times, the earlier remainder belongs to the history of the later one, so the average of their product vanishes. Within one interval dN_ij is 0 or 1 to first order in dt, so dN_ij² = dN_ij and the variance is ⟨p_ij⟩ dt. Two different streams fire in the same interval with a probability of order dt². Hence

⟨η_ij(t) η_lm(t′)⟩ = ⟨p_ij⟩ δ_il δ_jm δ(t − t′).

Step 2, the source. The balance of reservoir a, with rates expanded to first order, is

dy/dt = −M y + ξ, ξ_a = Σ_j (η_ja − η_aj).

Its stationary solution is

y(t) = ∫ e^(−Ms) ξ(t − s) ds, integrated from s = 0 to ∞.

The integral has zero mean, so ⟨p_ij⟩ = p_ij(n̄). In ⟨ξ_a ξ_a⟩ every stream that touches a enters once with a squared sign. In ⟨ξ_a ξ_b⟩ with a ≠ b, the streams a → b and b → a enter, each with opposite signs in the two factors. Therefore

⟨ξ(t) ξᵀ(t′)⟩ = B δ(t − t′).

The one-sided spectral matrix of ξ is 2B.

Step 3, the filter. For the time factor e^(iωt) the equation of motion gives the transfer matrix (M + iω)⁻¹. The output spectrum of a linear filter is the transfer matrix times the source spectrum times the conjugate transpose of the transfer matrix. M is real, so the last factor is (Mᵀ − iω)⁻¹. The result is (2).

Step 4, the covariance. The stationary solution and the white source give

C = ∫ e^(−Ms) B e^(−Mᵀs) ds, integrated from s = 0 to ∞.

The derivative of the integrand with respect to s is −M(…) − (…)Mᵀ, so

M C + C Mᵀ = −[ e^(−Ms) B e^(−Mᵀs) ] taken from 0 to ∞ = B.

This is (1).

4. Proof for the reversible case

For τ ≥ 0, R(τ) = e^(−Mτ) C. If R(τ) is symmetric, its slope at τ = 0 is symmetric too, so M C = C Mᵀ. By (1) both equal D = B/2.

For a real vector z, set z_k = 0. Then zᵀ B z = Σ_{i<j} (p_ij + p_ji)(z_i − z_j)². With connected reservoirs this vanishes for z = 0 alone, so D is positive definite. From M C = D, C is invertible and M = D C⁻¹. The matrix

K = D^(−1/2) M D^(1/2) = D^(1/2) C⁻¹ D^(1/2)

is symmetric and positive definite and has the eigenvalues of M. Inserting M = D^(1/2) K D^(−1/2) into (2) gives

S(ω) = D^(1/2) [4(K² + ω²)⁻¹] D^(1/2). (4)

With orthonormal eigenvectors v_m of K, this is the sum of D^(1/2) v_m v_mᵀ D^(1/2) · 4/(λ_m² + ω²), which are k−1 Lorentzians.

5. A case without reversibility

Let N independent electrons circulate as 1 → 2 → 3 → 1, each step with probability a per unit time. With n₃ = N − n₁ − n₂, and matrices written row by row,

M = a [[2, 1], [−1, 1]], B = (aN/3) [[2, −1], [−1, 2]].

Each electron is in each reservoir with probability 1/3, so the multinomial law gives C = (N/9) [[2, −1], [−1, 2]], which satisfies (1). The eigenvalues of M are a(3 ± i√3)/2, and the two modes are damped oscillations. Formula (2) gives

S₁₁(ω) = (4aN/3)(ω² + 3a²)/(ω⁴ + 3a²ω² + 9a⁴).

A direct count confirms this. An electron that starts in reservoir 1 is there after a time τ with probability 1/3 + (2/3) e^(−3aτ/2) cos(√3 aτ/2). Hence R₁₁(τ) = (2N/9) e^(−3aτ/2) cos(√3 aτ/2) for τ ≥ 0, and its transform is the S₁₁ above.

6. Model: a double acceptor at 150 K

Consider a model n-type semiconductor whose deep centres bind up to two electrons and exchange them with the conduction band alone. Let w₀, w₁ and w₂ be the numbers of centres with zero, one and two electrons. The three reservoirs are the first bound electrons (n₁ = w₁ + w₂), the second bound electrons (n₂ = w₂) and the conduction band (n₃). In a sample of volume V,

p₃₁ = c₁n₃w₀/V, p₁₃ = e₁w₁, p₃₂ = c₂n₃w₁/V, p₂₃ = e₂w₂, p₁₂ = p₂₁ = 0.

The emission rates are eᵢ = cᵢ N_c exp(−Eᵢ/k_BT), with effective depths Eᵢ that include the degeneracy factors.

In equilibrium p₃₁ = p₁₃ = P₁ and p₃₂ = p₂₃ = P₂, so D = B/2 = diag(P₁, P₂). Differentiating the net gains gives

M₁₁ = c₁(n₃ + w₀)/V + e₁, M₁₂ = c₁w₀/V − e₁,
M₂₁ = c₂(w₁ − n₃)/V, M₂₂ = c₂(n₃ + w₁)/V + e₂.

Using the two balances, M = D H with the symmetric matrix

H₁₁ = 1/n₃ + 1/w₀ + 1/w₁, H₁₂ = 1/n₃ − 1/w₁, H₂₂ = 1/n₃ + 1/w₁ + 1/w₂.

Then C = H⁻¹ solves (1), because D H H⁻¹ + H⁻¹ H D = 2D = B. The deviation of n₃ is −(y₁ + y₂), so var n₃ = C₁₁ + 2C₁₂ + C₂₂. Inverting H gives

var n₃ = n₃ g/(n₃ + g), g = (w₀w₁ + w₁w₂ + 4w₀w₂)/(w₀ + w₁ + w₂).

Both modes of n₃ follow from two conditions. Its correlation function is A_f e^(−λ_f τ) + A_s e^(−λ_s τ), with λ_f > λ_s. At τ = 0 its value is var n₃ and its negative slope is the sum of the elements of M C = D, which is P₁ + P₂. Therefore

A_f = (P₁ + P₂ − λ_s var n₃)/(λ_f − λ_s), A_s = (λ_f var n₃ − P₁ − P₂)/(λ_f − λ_s),
S₃₃(ω) = 4λ_f A_f/(λ_f² + ω²) + 4λ_s A_s/(λ_s² + ω²).

The following parameters are all assumed:

V = 10⁻⁹ cm³
free-electron density n₃/V = 3 × 10¹² cm⁻³
density of centres = 10¹⁴ cm⁻³
N_c = 4 × 10¹⁸ cm⁻³
E₁ = 0.2 eV, E₂ = 0.16 eV
c₁ = 10⁻⁹ cm³/s, c₂ = 10⁻¹¹ cm³/s

They fix the total electron density in the three reservoirs at 9.77 × 10¹³ cm⁻³. The results for the model are:

fractions of centres with zero, one and two electrons: 0.177, 0.698, 0.124
mean n₃ = 3000, var n₃ = 2730
λ_f = 2.20 × 10⁴ s⁻¹, λ_s = 360 s⁻¹
A_f = 2510, A_s = 220
S₃₃(0) = 2.90 Hz⁻¹

The slow mode carries the smaller part of the variance but the larger part of the low-frequency plateau, since a mode contributes A to the variance and an amount proportional to A/λ to the plateau.

7. What each route assumes

Both routes assume a constant total N, events that move one electron, rates that depend on the present populations, first-order expansion of these rates about n̄, and eigenvalues of M with positive real parts.

The first route also takes for granted a stationary state with finite second moments. It needs the Markov property twice: in the master equation and in applying the law of the mean to the conditional mean. It introduces no noise source.

The second route assumes that the sample has evolved since the distant past, so that the initial state has decayed. It uses the first two moments of the event noise and does not require a Gaussian distribution. The finite covariance is a result here, obtained from the convergent integral of Step 4.